# Appendix: The asymmetric Marcus–Hush barrier

## A.1 Premises and conventions

An electron transfer takes a system from the reactant state R to the product state P. Let $q_j$ be the nuclear coordinates that respond to the transfer. They comprise the bond coordinates of the inner shell and the polarisation coordinates of the solvent. The derivation rests on four premises.

1. The coordinates are classical, and the free-energy surfaces of both states are quadratic in them.
2. The same coordinates diagonalise both surfaces, so no cross terms $q_iq_j$ occur. Coordinate $j$ has the positive force constants $k_{R,j}$ and $k_{P,j}$, and its equilibrium value shifts by $\Delta_j$. At least one $\Delta_j$ differs from zero.
3. The solvent responds linearly, with the same force constant in both states. The force constants of the inner shell may differ.
4. The electronic coupling is weak enough for the lowering of the barrier by avoided crossing to be left out.

With the zero of energy at the minimum of R, the surfaces are

$$U_R=\tfrac12\sum_j k_{R,j}\,q_j^2,\qquad U_P=\Delta G+\tfrac12\sum_j k_{P,j}\,(q_j-\Delta_j)^2 .$$

The driving term $\Delta G$ is the height of the minimum of P above that of R. The barrier $\Delta G^*$ is the lowest value of $U_R$ on the intersection $U_R=U_P$. The transfer coefficient is

$$\alpha=\frac{\partial \Delta G^*}{\partial \Delta G},$$

taken at fixed force constants and displacements.

The driving term must be distinguished from the thermodynamic reaction free energy $\Delta G^\circ$, which includes the widths of the wells. The Boltzmann integral of one coordinate,

$$\int_{-\infty}^{\infty}e^{-kq^2/2k_BT}\,dq=\sqrt{\frac{2\pi k_BT}{k}},$$

adds $\tfrac12k_BT\ln k$ to the free energy of a well, apart from a term common to R and P. Hence

$$\Delta G^\circ=\Delta G+\tfrac12k_BT\sum_j\ln\frac{k_{P,j}}{k_{R,j}} .$$

At fixed temperature and force constants the two quantities differ by a constant, so $\alpha$ is the same whichever of them is varied.

## A.2 Mean force constant and asymmetry

For each coordinate define

$$k_s=\frac{2k_Rk_P}{k_R+k_P},\qquad l_s=\frac{k_R-k_P}{k_R+k_P},$$

where the index $j$ is understood. Since both force constants are positive, $-1<l_s<1$. From $1-l_s=2k_P/(k_R+k_P)$ and $1+l_s=2k_R/(k_R+k_P)$ it follows that

$$k_R=\frac{k_s}{1-l_s},\qquad k_P=\frac{k_s}{1+l_s}.$$

A positive $l_s$ therefore means that the coordinate is stiffer in the reactant. Write $l_j$ for the value of $l_s$ in coordinate $j$, and let

$$\lambda_j=\tfrac12k_{s,j}\Delta_j^2,\qquad \lambda=\sum_j\lambda_j=\lambda_{out}+\lambda_{in}.$$

Here $\lambda_{out}$ collects the solvent coordinates and $\lambda_{in}$ those of the inner shell. A vertical change of state costs $\tfrac12k_P\Delta^2=\lambda_j/(1+l_j)$ when it starts at the minimum of R. It costs $\tfrac12k_R\Delta^2=\lambda_j/(1-l_j)$ when it starts at the minimum of P. These are the contributions of one coordinate, without the driving term, and $\lambda_j$ is their harmonic mean.

The average asymmetry of the inner shell, for $\lambda_{in}>0$, and the corresponding energy are

$$\langle l_s\rangle=\frac{1}{\lambda_{in}}\sum_{j\in in}\lambda_jl_j,\qquad \gamma=\lambda_{in}\langle l_s\rangle=\sum_j\lambda_jl_j .$$

The last sum may run over all coordinates because $l_j=0$ for the solvent. A second moment is needed to assess the final formula:

$$\kappa=\sum_j\lambda_jl_j^2 .$$

## A.3 The lowest crossing as a maximum in one variable

For $0<m<1$ consider the mixed surface

$$L_m(q)=(1-m)\,U_R(q)+m\,U_P(q).$$

It is a quadratic function with positive curvature in every coordinate, so it has a single minimum, at $q=q_m$. Let $\Phi(m)=L_m(q_m)$.

Suppose that $q_m$ lies on the intersection for some value of $m$. At any other point $q$ of the intersection, $U_R(q)=L_m(q)$, and therefore

$$U_R(q)=L_m(q)\ge L_m(q_m)=U_R(q_m).$$

Thus $q_m$ is the lowest crossing and $\Delta G^*=\Phi(m)$.

The required $m$ follows from the slope of $\Phi$. Because $L_m$ is stationary with respect to $q$ at $q_m$, the motion of $q_m$ does not contribute to first order, and

$$\frac{d\Phi}{dm}=U_P(q_m)-U_R(q_m).$$

The minimum lies on the intersection when this derivative vanishes. It remains to calculate $\Phi$ and to establish when such a point exists.

For one coordinate the condition $\partial L_m/\partial q=0$ reads $(1-m)k_Rq=mk_P(\Delta-q)$. With $N=(1-m)k_R+mk_P$, it gives

$$q_m=\frac{mk_P\Delta}{N},\qquad \Delta-q_m=\frac{(1-m)k_R\Delta}{N}.$$

Inserting both into the energy of this coordinate yields

$$\frac{(1-m)k_Rm^2k_P^2+mk_P(1-m)^2k_R^2}{2N^2}\,\Delta^2=\frac{m(1-m)k_Rk_P\Delta^2}{2N},$$

since the numerator contains the factor $mk_P+(1-m)k_R=N$. The relations of A.2 give

$$k_Rk_P=\frac{k_s^2}{1-l_s^2},\qquad N=k_s\,\frac{1+l_s(1-2m)}{1-l_s^2}.$$

The factors $1-l_s^2$ cancel, and the sum over coordinates becomes

$$\Phi(m)=m\,\Delta G+\sum_j\lambda_j\,\frac{m(1-m)}{1+l_j(1-2m)} .$$

The second derivative is

$$\frac{d^2\Phi}{dm^2}=-2\sum_j\lambda_j\,\frac{1-l_j^2}{[1+l_j(1-2m)]^3}<0 .$$

The slope therefore falls strictly from $m=0$ to $m=1$. Its end values are

$$\Phi'(0)=\Delta G+\sum_j\frac{\lambda_j}{1+l_j},\qquad \Phi'(1)=\Delta G-\sum_j\frac{\lambda_j}{1-l_j}.$$

A single zero lies between the ends if

$$-\sum_j\frac{\lambda_j}{1+l_j}<\Delta G<\sum_j\frac{\lambda_j}{1-l_j}.$$

This condition defines the normal region, which is assumed from here on. The zero is the maximum of $\Phi$, so

$$\Delta G^*=\max_{0<m<1}\Phi(m).$$

The maximum also supplies the transfer coefficient. When $\Delta G$ changes, the shift of the maximising $m$ has no first-order effect on $\Phi$. What remains is the explicit derivative $\partial\Phi/\partial\Delta G=m$. Hence $\alpha=m$ at the maximum. For a displaced solvent coordinate, $k_R=k_P$ gives $q_m/\Delta=m$. The transfer coefficient is thus the fraction of the solvent displacement completed at the lowest crossing.

## A.4 Expansion in the asymmetry

The variable $u=2m-1$ runs from $-1$ to $1$ and turns the function into

$$\Phi(u)=\frac{1+u}{2}\,\Delta G+\frac{1-u^2}{4}\sum_j\frac{\lambda_j}{1-l_ju}.$$

Let $y=\Delta G/\lambda$, with $|y|<1$. To count orders, replace every $l_j$ by $\varepsilon l_j$ and set $\varepsilon=1$ at the end. The geometric series

$$\frac{1}{1-\varepsilon l_ju}=1+\varepsilon l_ju+\varepsilon^2l_j^2u^2+\dots$$

gives $\Phi=\Phi_0+\varepsilon\Phi_1+\varepsilon^2\Phi_2+\dots$ with

$$\Phi_0=\frac{\lambda}{4}\left[2y(1+u)+1-u^2\right],$$

$$\Phi_1=\frac{\gamma}{4}\,(u-u^3),\qquad \Phi_2=\frac{\kappa}{4}\,(u^2-u^4).$$

**Zeroth order.** The condition $\Phi_0'=\tfrac{\lambda}{2}(y-u)=0$ gives $u=y$. Insertion produces

$$\Phi_0(y)=\frac{\lambda}{4}(1+2y+y^2)=\frac{\lambda}{4}(1+y)^2,$$

which is the barrier for equal force constants.

**First order.** Since $\Phi_0$ is stationary at $u=y$, a displacement of $u$ of order $\varepsilon$ changes $\Phi_0$ in order $\varepsilon^2$. The first-order change of the barrier is therefore $\Phi_1$ at the unperturbed point:

$$\Phi_1(y)=\frac{\gamma y}{4}\,(1-y^2).$$

**Second order.** Write the maximising point as $u=y+\varepsilon u_1+\dots$. The terms of order $\varepsilon$ in $\Phi'(u)=0$ are

$$-\frac{\lambda}{2}u_1+\frac{\gamma}{4}(1-3y^2)=0,\qquad\text{so}\qquad u_1=\frac{\gamma}{2\lambda}(1-3y^2).$$

The second-order change of the barrier has three parts. They are the curvature of $\Phi_0$, the slope of $\Phi_1$ and the value of $\Phi_2$:

$$S(y)=-\frac{\lambda}{4}u_1^2+\frac{\gamma}{4}(1-3y^2)\,u_1+\frac{\kappa}{4}(y^2-y^4).$$

With the value of $u_1$, the first part is minus one half of the second, and

$$S(y)=\frac{\gamma^2}{16\lambda}(1-3y^2)^2+\frac{\kappa}{4}\,y^2(1-y^2).$$

At $y=0$ this reduces to $S(0)=\gamma^2/(16\lambda)$. The difference $S(y)-S(0)$ contains the factor $y^2$.

## A.5 The barrier formula and its order

Keeping the zeroth and first orders in full, and the second order at its value for $y=0$, gives the asymmetric Marcus–Hush barrier:

$$\boxed{\;\Delta G^*\simeq\frac{\lambda}{4}\left(1+\frac{\Delta G}{\lambda}\right)^2+\gamma\,\frac{\Delta G}{4\lambda}\left[1-\left(\frac{\Delta G}{\lambda}\right)^2\right]+\frac{\gamma^2}{16\lambda}\;}$$

The order of the omitted terms follows from a symmetry. In the function

$$\Phi(u)-\tfrac12\Delta G=\tfrac12u\,\Delta G+\frac{1-u^2}{4}\sum_j\frac{\lambda_j}{1-l_ju},$$

a simultaneous change of sign of $u$, $\Delta G$ and all $l_j$ alters nothing. Its maximum, $\Delta G^*-\tfrac12\Delta G$, is therefore unchanged when $\Delta G$ and all $l_j$ change sign together. The coefficient of $\varepsilon^3$ must then be odd in $y$, so it vanishes at $y=0$. Since $\Phi_0''=-\lambda/2$ is not zero, the implicit function theorem ensures that the maximum has a power series in $\varepsilon$ and $y$ near the origin. The omitted terms there are of orders $\varepsilon^2y^2$, $\varepsilon^3y$ and $\varepsilon^4$.

For a fixed nonzero $y$, the formula is thus complete to first order in the asymmetry. At $y=0$ it is complete to second order as well.

Differentiating the formula with respect to $\Delta G$ gives

$$\alpha\simeq\frac12\left(1+\frac{\Delta G}{\lambda}\right)+\frac{\gamma}{4\lambda}\left[1-3\left(\frac{\Delta G}{\lambda}\right)^2\right],$$

and at level minima

$$\alpha(0)\simeq\frac12+\frac{\gamma}{4\lambda}.$$

None of the omitted terms of order $\varepsilon^2$ contributes to this last slope, because they begin with $y^2$. The first correction to $\alpha(0)$ is of order $\varepsilon^3$. To the order given, a reactant that is stiffer on average, $\gamma>0$, has $\alpha(0)$ above one half.

The reverse reaction offers a check. Its barrier is $\Delta G^*-\Delta G$ and its driving term is $-\Delta G$, so its transfer coefficient is $1-\alpha$. Exchange of R and P changes the sign of $\gamma$. The formula then gives $\tfrac12-\gamma/(4\lambda)$ at level minima, which is $1-\alpha(0)$.

## A.6 A single coordinate in closed form

Let one coordinate carry the whole reorganisation, so that $\lambda_{out}=0$ and $\gamma=\lambda l_s$. At $\Delta G=0$ the maximum of $(1-u^2)/(1-l_su)$ is required. Setting the derivative to zero gives

$$-2u(1-l_su)+l_s(1-u^2)=0,\qquad\text{or}\qquad l_su^2-2u+l_s=0 .$$

For $l_s\ne0$ the root inside $-1<u<1$ is

$$u=\frac{1-\sqrt{1-l_s^2}}{l_s}.$$

The definition of $l_s$ gives $\sqrt{1-l_s^2}=2\sqrt{k_Rk_P}/(k_R+k_P)$. The numerator of $u$ is then $(\sqrt{k_R}-\sqrt{k_P})^2/(k_R+k_P)$, and

$$u=\frac{(\sqrt{k_R}-\sqrt{k_P})^2}{k_R-k_P}=\frac{\sqrt{k_R}-\sqrt{k_P}}{\sqrt{k_R}+\sqrt{k_P}} .$$

The last form also holds for $k_R=k_P$, where $u=0$. With $\alpha=(1+u)/2$,

$$\alpha(0)=\frac{\sqrt{k_R}}{\sqrt{k_R}+\sqrt{k_P}} .$$

This result holds for any positive ratio of the force constants. Its expansion, obtained from the root above, is

$$\alpha(0)=\frac12+\frac{l_s}{4}+\frac{l_s^3}{16}+\dots$$

The first two terms agree with $\tfrac12+\gamma/(4\lambda)$ for $\gamma=\lambda l_s$.

The barrier can be checked in the same way. At level minima the crossing condition is $\sqrt{k_R}\,q=\sqrt{k_P}\,(\Delta-q)$ for the point between the minima. It gives

$$\Delta G^*(0)=\frac{k_Rk_P\Delta^2}{2(\sqrt{k_R}+\sqrt{k_P})^2}=\frac{\lambda}{2\left(1+\sqrt{1-l_s^2}\right)}=\frac{\lambda}{4}+\frac{\lambda l_s^2}{16}+\dots$$

The second term is $\gamma^2/(16\lambda)$, as required.

## A.7 Two ions or one ion and an electrode

The inner reorganisation energy of a redox couple depends on which reaction is meant. In self-exchange, an oxidised ion of the couple is reduced while a reduced ion of the same couple is oxidised. Each inner coordinate of the first ion has a counterpart in the second with $k_R$ and $k_P$ interchanged. The interchange leaves $k_s$ and $\lambda_j$ unchanged and reverses $l_j$. Two consequences follow.

First, both ions contribute equally to $\lambda_{in}$. At an electrode one ion reacts, and its inner reorganisation energy is half that of the pair:

$$\lambda_{in}=\tfrac12\lambda_{in}^{pair}.$$

Second, $\gamma=0$ for the pair. Moreover, at $\Delta G=0$ the terms with $l_j$ and $-l_j$ make $\Phi(u)$ even in $u$. Its single maximum then lies at $u=0$, so $\alpha(0)=\tfrac12$ to every order in the asymmetry. At an electrode this cancellation is absent.

For the electrode reaction, take the electron from the Fermi level and let the electrostatic potential at the ion be independent of the electrode potential $E$. Raising $E$ by $dE$ lowers the energy of the electron by $e\,dE$. For reduction this gives $d(\Delta G)=e\,dE$ and $\alpha=e^{-1}\,d\Delta G^*/dE$.

## A.8 Illustration: an iron aqua couple at an electrode

Consider the reduction $\mathrm{Fe^{3+}}+e^-\to\mathrm{Fe^{2+}}$ of a model aqua ion at a metal electrode. The model has six equal, independent Fe–O bonds, each changing its length by $d$. All its parameters are assumed:

- inner reorganisation energy of the self-exchange pair, $\lambda_{in}^{pair}=$ 1.4 eV;
- solvent reorganisation energy at the electrode, $\lambda_{out}=$ 1.0 eV;
- force constant per bond, $k_R=$ 250 N/m in the oxidised ion and $k_P=$ 150 N/m in the reduced ion.

**Parameters of the formula.** The definitions of A.2 give $k_s=$ 188 N/m and $l_s=$ 0.250 for every bond. The single ion at the electrode has $\lambda_{in}=$ 0.700 eV. Hence $\lambda=$ 1.70 eV and $\gamma=\lambda_{in}l_s=$ 0.175 eV. Since six bonds contribute $\lambda_{in}=3k_sd^2$, the parameters imply a bond-length change of magnitude 14.1 pm.

**Level minima.** At $\Delta G=0$ the symmetric term is $\lambda/4=$ 0.425 eV, and $\gamma^2/(16\lambda)$ adds 1.13 meV. The transfer coefficient is

$$\alpha(0)\simeq\frac12+\frac{\gamma}{4\lambda}=\text{0.5257}.$$

Without the solvent contribution, the closed form of A.6 would give 0.5635 for the same force constants. The symmetric solvent coordinate thus brings $\alpha(0)$ closer to one half.

**Comparison with the lowest crossing.** The table compares the formula with the numerical minimum of $U_R$ on the intersection. The second row has a chosen driving term of −0.2 eV.

| $\Delta G$ (eV) | $\Delta G^*$, formula (eV) | $\Delta G^*$, crossing (eV) | $\alpha$, formula | $\alpha$, crossing |
|---|---|---|---|---|
| 0 | 0.4261 | 0.4261 | 0.5257 | 0.5262 |
| −0.2 | 0.3269 | 0.3269 | 0.4658 | 0.4657 |

The barriers differ by 0.024 meV in the first row and by 0.0092 meV in the second.

**Position on the thermodynamic scale.** Let the six bond coordinates be the ones whose force constants change. At $T=$ 298.15 K and $\Delta G=0$, the width term of A.1 is

$$\Delta G^\circ=3k_BT\ln\frac{k_P}{k_R}=\text{−39.4}\ \text{meV}.$$

Level minima therefore do not coincide with thermodynamic equilibrium in this model. For $\Delta G^\circ=0$, the minimum of the reduced state must lie 39.4 meV above that of the oxidised state.